# Does absorbing monoclinic β-Ga₂O₃ have fixed principal optical axes?: a program that tests the result

```python
"""Result under test: in a monoclinic absorbing crystal the real and imaginary
parts of the a-c permittivity block generally have different, energy-dependent axes.
Block: eps = m*1 + S*sigma_z + T*sigma_x, S=(xx-yy)/2, T=xy, w=(S,T).
x is along a, y along c*, z along -b; time factor exp(-i omega t).
phi_R, phi_I: axes of the larger principal value of Re eps and Im eps.
C = S'T''-T'S'' measures the commutator of the two parts.
Each transition: energy E0 (eV), width g (eV), strength F (eV^2), dipole angle.
All model parameters are round values. The energies are roughly in the beta-Ga2O3
regime; the dipole angles are illustrative, and the misalignment depends on them.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import dawsn

TRANSITIONS = [(5.0, 0.4, 2.0, 110.0),
               (5.4, 0.4, 2.0, 30.0),
               (6.5, 1.0, 6.0, 80.0)]
BACKGROUND = 3.2
E_MAIN = 5.0
THICKNESS = 50.0
HC = const.h * const.c / const.e * 1e9          # eV nm


def lorentz(E, E0, g, F):
    return F / (E0**2 - E**2 - 1j * g * E)


def gauss(E, E0, g, F):
    """Gaussian line with the same full width and the same sum rule."""
    s = g / (2 * np.sqrt(np.log(2)))
    A = np.sqrt(np.pi) * F / (2 * s * E0)
    im = A * (np.exp(-((E - E0) / s)**2) - np.exp(-((E + E0) / s)**2))
    re = 2 * A / np.sqrt(np.pi) * (dawsn((E + E0) / s) - dawsn((E - E0) / s))
    return re + 1j * im


def tensor(E, transitions=TRANSITIONS, line=lorentz):
    eps = BACKGROUND * np.eye(2, dtype=complex)
    for E0, g, F, angle in transitions:
        a = np.radians(angle)
        u = np.array([np.cos(a), np.sin(a)])
        eps = eps + line(E, E0, g, F) * np.outer(u, u)
    return eps


def deviator(eps):
    return np.array([(eps[0, 0] - eps[1, 1]) / 2, eps[0, 1]])


def axis(real_block):
    S, T = deviator(real_block)
    return np.degrees(0.5 * np.arctan2(T, S)) % 180


def axis_by_diagonalization(real_block):
    v = np.linalg.eigh(real_block)[1][:, -1]
    return np.degrees(np.arctan2(v[1], v[0])) % 180


def fold(angle):
    return (angle + 45) % 90 - 45


def misalignment(eps):
    return fold(axis(eps.imag) - axis(eps.real))


def commutator_C(eps):
    S, T = deviator(eps)
    return S.real * T.imag - T.real * S.imag


# Symmetry: average a random symmetric complex tensor over each group
rng = np.random.default_rng(3)
A = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
A = A + A.T
Rz, Rx = np.diag([-1, -1, 1]), np.diag([1, -1, -1])
mono = (A + Rz @ A @ Rz.T) / 2
ortho = (mono + Rx @ mono @ Rx.T) / 2
assert abs(mono[0, 2]) + abs(mono[1, 2]) < 1e-13
assert abs(mono[0, 1]) > 1e-3 and abs(ortho[0, 1]) < 1e-13

# Angles, commutator, and the sum over pairs of transitions
grid = np.linspace(1.0, 9.0, 161)
for E in grid:
    eps = tensor(E)
    pR, pI = axis_by_diagonalization(eps.real), axis_by_diagonalization(eps.imag)
    assert abs(fold(pR - axis(eps.real))) < 1e-7
    assert abs(fold(pI - axis(eps.imag))) < 1e-7
    assert np.linalg.eigvalsh(eps.imag)[0] > 0
    comm = eps.real @ eps.imag - eps.imag @ eps.real
    pair_sum = 0.0
    for j in range(3):
        for k in range(j + 1, 3):
            Lj = lorentz(E, *TRANSITIONS[j][:3])
            Lk = lorentz(E, *TRANSITIONS[k][:3])
            da = np.radians(TRANSITIONS[k][3] - TRANSITIONS[j][3])
            pair_sum += (np.conj(Lj) * Lk).imag * np.sin(2 * da) / 4
    assert abs(comm[0, 1] - 2 * pair_sum) < 1e-12
    w = deviator(eps)
    size = np.linalg.norm(w.real) * np.linalg.norm(w.imag)
    assert abs(size * np.sin(2 * np.radians(pI - pR)) - pair_sum) < 1e-12
    # two equal-width lines: closed form with a fixed sign
    (E1, g, F1, a1), (E2, _, F2, a2) = TRANSITIONS[:2]
    D1, D2 = E1**2 - E**2 - 1j * g * E, E2**2 - E**2 - 1j * g * E
    closed = (F1 * F2 * g * E * (E1**2 - E2**2) * np.sin(2 * np.radians(a2 - a1))
              / (4 * abs(D1 * D2)**2))
    direct = commutator_C(tensor(E, TRANSITIONS[:2]))
    assert abs(direct - closed) < 1e-12 and closed > 0

# Control: perpendicular or parallel dipoles give one fixed frame
control = [(5.0, 0.4, 2.0, 110.0), (5.4, 0.4, 2.0, 20.0), (6.5, 1.0, 6.0, 110.0)]
for E in grid:
    eps = tensor(E, control)
    assert abs(commutator_C(eps)) < 1e-13
    assert abs(fold(axis_by_diagonalization(eps.real) - 110)) < 1e-5

# Without loss the real axes still turn below the edge
lossless = [(E0, 0.0, F, a) for E0, g, F, a in TRANSITIONS]
low, high = tensor(2.0, lossless), tensor(4.6, lossless)
assert np.abs(low.imag).max() == 0 and np.abs(high.imag).max() == 0
lossless_turn = fold(axis(high.real) - axis(low.real))
assert abs(lossless_turn) > 1


# Kramers-Kronig by principal-value quadrature
def kramers_kronig(imag_function, E):
    near = quad(lambda x: x * imag_function(x) / (x + E), 0, 12,
                weight='cauchy', wvar=E, limit=400)[0]
    far = quad(lambda x: x * imag_function(x) / (x**2 - E**2), 12, np.inf,
               limit=400)[0]
    return 2 / np.pi * (near + far)


for line in (lorentz, gauss):
    for E in (2.0, E_MAIN):
        for i, j in ((0, 0), (0, 1), (1, 1)):
            from_imag = kramers_kronig(lambda x: tensor(x, line=line)[i, j].imag, E)
            expected = tensor(E, line=line)[i, j].real - BACKGROUND * (i == j)
            assert abs(from_imag - expected) < 2e-6
true_split = 2 * np.linalg.norm(deviator(tensor(2.0)).real)
wrong_split = 2 * kramers_kronig(
    lambda x: np.linalg.norm(deviator(tensor(x)).imag), 2.0)
assert wrong_split > 1.05 * true_split

# Modes for light along b: complex angle against direct diagonalization
eps_main = tensor(E_MAIN)
S, T = deviator(eps_main)
theta = 0.5 * np.arctan(T / S)
values, modes = np.linalg.eig(eps_main)
mean = np.trace(eps_main) / 2
root = np.sqrt(S**2 + T**2)
for sign in (1, -1):
    assert np.min(abs(values - mean - sign * root)) < 1e-12
azimuths = []
for n in range(2):
    e = modes[:, n] / np.linalg.norm(modes[:, n])
    s3 = 2 * (np.conj(e[0]) * e[1]).imag
    ratio = np.tan(0.5 * np.arcsin(abs(s3)))
    assert abs(s3 - np.tanh(2 * theta.imag)) < 1e-10
    assert abs(ratio - np.tanh(abs(theta.imag))) < 1e-10
    s1 = abs(e[0])**2 - abs(e[1])**2
    s2 = 2 * (np.conj(e[0]) * e[1]).real
    azimuths.append(np.degrees(0.5 * np.arctan2(s2, s1)) % 180)
assert abs(abs(azimuths[0] - azimuths[1]) - 90) < 1e-6
overlap = abs(np.vdot(modes[:, 0], modes[:, 1]))
overlap /= np.linalg.norm(modes[:, 0]) * np.linalg.norm(modes[:, 1])
assert abs(overlap - np.tanh(2 * abs(theta.imag))) < 1e-10


# Film in vacuum: field propagation from Maxwell's equations
def film_matrix(eps, E, d):
    k = 2 * np.pi * E / HC
    I, Z = np.eye(2), np.zeros((2, 2))
    P = expm(1j * k * d * np.block([[Z, I], [eps, Z]]))
    # unknown reflected r and transmitted t: (t,t) = P (e+r, e-r)
    incoming = P @ np.vstack([I, I])
    reflected = P @ np.vstack([I, -I])
    return np.linalg.solve(np.hstack([np.vstack([I, I]), -reflected]), incoming)[:2]


def crossed(t, psi_deg):
    p = np.radians(psi_deg)
    u, v = np.array([np.cos(p), np.sin(p)]), np.array([-np.sin(p), np.cos(p)])
    return abs(v @ t @ u)**2, abs(u @ t @ u)**2


t_film = film_matrix(eps_main, E_MAIN, THICKNESS)
indices = np.sqrt(values)
kd = 2 * np.pi * E_MAIN / HC * THICKNESS
t_modes = 1 / (np.cos(indices * kd)
               - 0.5j * (indices + 1 / indices) * np.sin(indices * kd))
f = (t_modes[0] - t_modes[1]) / (values[0] - values[1])
leak_formula = abs(f)**2 * (abs(S)**2 + abs(T)**2 - abs(S**2 + T**2)) / 2
psis = np.linspace(0, 90, 20001)
scan = np.array([crossed(t_film, p)[0] for p in psis])
best_psi = psis[scan.argmin()]
leak_min, parallel = crossed(t_film, best_psi)
assert abs(leak_min - leak_formula) < 1e-4 * leak_formula
assert leak_min > 1e-6
t_control = film_matrix(tensor(E_MAIN, control), E_MAIN, THICKNESS)
assert crossed(t_control, 110)[0] < 1e-20 < crossed(t_control, 65)[0]

# Single fixed frame with the least sum of squared off-diagonal elements, 4.5 to 6.0 eV
band = np.linspace(4.5, 6.0, 151)
band_eps = np.array([tensor(E) for E in band])
W = np.array([deviator(e) for e in band_eps])
gram = (W.T @ W.conj()).real
lam, vec = np.linalg.eigh(gram)
fixed_angle = np.degrees(0.5 * np.arctan2(vec[1, 1], vec[0, 1])) % 90
residual = np.sqrt(lam[0] / lam.sum())
trial = []
for p in np.radians(np.linspace(0, 90, 1801)):
    R = np.array([[np.cos(p), -np.sin(p)], [np.sin(p), np.cos(p)]])
    off = (R.T @ band_eps @ R)[:, 0, 1]
    trial.append(np.sum(abs(off)**2))
assert abs(min(trial) - lam[0]) < 1e-4 * lam.sum()
assert abs(fold(np.argmin(trial) * 0.05 - fixed_angle)) < 0.06

# Size of neglected effects at the main energy
w_real = np.linalg.norm(deviator(eps_main).real)
bg_split = 0.1
bg_delta = []
for p in np.radians(np.arange(0, 180, 1.0)):
    extra = bg_split / 2 * np.array([[np.cos(2*p), np.sin(2*p)],
                                     [np.sin(2*p), -np.cos(2*p)]])
    bg_delta.append(abs(misalignment(eps_main + extra)))


def shifted(dE):
    return [(E0 + dE, g, F, a) for E0, g, F, a in TRANSITIONS]


density, mass_ratio = 1e19, 0.3
mass = mass_ratio * const.m_e
n_si = density * 1e6
drude = const.hbar**2 * n_si / (const.epsilon_0 * mass) / E_MAIN**2
fermi = const.hbar**2 * (3 * np.pi**2 * n_si)**(2/3) / (2 * mass) / const.e
drude_turn = np.degrees(0.5 * np.arcsin(0.05 * drude / w_real))
lattice_step, phonon_energy = 7.0, 0.1
lattice = lattice_step * (phonon_energy / E_MAIN)**2
cell_length = 1.2
spatial = (indices.real.max() * cell_length * E_MAIN / HC)**2
thermal_shift = -0.05


def absorption(E, line):
    n = np.sqrt(np.linalg.eigvals(tensor(E, line=line)))
    return 4 * np.pi * E / HC * n.imag.max() * 1e7


print("transitions: E0 eV, width eV, strength eV^2, angle deg")
for row in TRANSITIONS:
    print("  %.1f  %.1f  %.1f  %.0f" % row)
print(f"isotropic background permittivity: {BACKGROUND}")
print("E eV | wavelength nm | phi_R deg | phi_I deg | delta deg")
for E in (2.0, 3.0, 4.0, 4.6, 4.8, 5.0, 5.2, 5.4, 5.6, 6.0):
    e = tensor(E)
    print(f"  {E:.1f} | {HC/E:.1f} | {axis(e.real):.1f} | "
          f"{axis(e.imag):.1f} | {misalignment(e):.1f}")
print(f"lossless turn of phi_R, 2.0 to 4.6 eV: {lossless_turn:.2f} deg")
print(f"at {E_MAIN} eV: eps_xx = {eps_main[0,0]:.4f}")
print(f"  eps_xy = {eps_main[0,1]:.4f}")
print(f"  eps_yy = {eps_main[1,1]:.4f}")
print(f"  S = {S:.4f}, T = {T:.4f}")
print(f"  C = {commutator_C(eps_main):.5f}")
print(f"  complex indices: {indices[0]:.4f}, {indices[1]:.4f}")
print(f"  mode major axes: {azimuths[0]:.1f}, {azimuths[1]:.1f} deg")
print(f"  mode axis ratio: {np.tanh(abs(theta.imag)):.4f}")
print(f"  mode overlap: {overlap:.4f}")
print(f"true Re eps splitting at 2 eV: {true_split:.4f}")
print(f"splitting from KK of principal values: {wrong_split:.4f}")
print(f"film thickness: {THICKNESS:.0f} nm")
print(f"least crossed leakage: {leak_min:.3e} at {best_psi:.1f} deg")
print(f"parallel transmission there: {parallel:.4f}")
print(f"leakage/parallel ratio: {leak_min/parallel:.3e}")
print(f"leakage along phi_R: {crossed(t_film, axis(eps_main.real))[0]:.3e}")
print(f"leakage along phi_I: {crossed(t_film, axis(eps_main.imag))[0]:.3e}")
print(f"least-squares fixed frame, 4.5-6.0 eV: {fixed_angle:.1f} deg")
print(f"rms off-diagonal / rms anisotropy: {residual:.3f}")
print("neglected effects at the main energy:")
print(f"  background splitting {bg_split}: |delta| "
      f"{min(bg_delta):.1f} to {max(bg_delta):.1f} deg")
print(f"  Gaussian lines: delta "
      f"{misalignment(tensor(E_MAIN, line=gauss)):.1f} deg")
print(f"  thermal shift {thermal_shift} eV: delta "
      f"{misalignment(tensor(E_MAIN, shifted(thermal_shift))):.1f} deg")
print(f"  carriers {density:.0e} cm^-3, mass {mass_ratio} m_e")
print(f"  zero-temperature band filling {fermi:.3f} eV: delta "
      f"{misalignment(tensor(E_MAIN, shifted(fermi))):.1f} deg")
print(f"  Drude |change of eps|: {drude:.2e}")
print(f"  phi_R turn, 10% mass anisotropy: {drude_turn:.3f} deg")
print(f"  lattice |change of eps|: {lattice:.2e}")
print(f"  spatial dispersion (n*{cell_length} nm/wavelength)^2: {spatial:.1e}")
print(f"  absorption at 4.0 eV, Lorentz: {absorption(4.0, lorentz):.2e} cm^-1")
print(f"  absorption at 4.0 eV, Gaussian: {absorption(4.0, gauss):.2e} cm^-1")
print("every check passed")
```

Output:

```
transitions: E0 eV, width eV, strength eV^2, angle deg
  5.0  0.4  2.0  110
  5.4  0.4  2.0  30
  6.5  1.0  6.0  80
isotropic background permittivity: 3.2
E eV | wavelength nm | phi_R deg | phi_I deg | delta deg
  2.0 | 619.9 | 80.6 | 81.9 | 1.3
  3.0 | 413.3 | 81.3 | 83.3 | 2.0
  4.0 | 310.0 | 83.6 | 88.5 | 4.8
  4.6 | 269.5 | 88.4 | 99.4 | 11.1
  4.8 | 258.3 | 88.7 | 104.1 | 15.4
  5.0 | 248.0 | 51.7 | 105.3 | -36.4
  5.2 | 238.4 | 35.9 | 76.0 | 40.0
  5.4 | 229.6 | 50.8 | 38.8 | -12.0
  5.6 | 221.4 | 93.9 | 49.1 | -44.8
  6.0 | 206.6 | 86.5 | 76.6 | -9.9
lossless turn of phi_R, 2.0 to 4.6 eV: 10.48 deg
at 5.0 eV: eps_xx = 3.5026+0.2606j
  eps_xy = 0.2240-0.2242j
  eps_yy = 3.6088+1.0202j
  S = -0.0531-0.3798j, T = 0.2240-0.2242j
  C = 0.09697
  complex indices: 1.9074+0.0671j, 1.8845+0.2718j
  mode major axes: 18.1, 108.1 deg
  mode axis ratio: 0.2577
  mode overlap: 0.4834
true Re eps splitting at 2 eV: 0.1902
splitting from KK of principal values: 0.2319
film thickness: 50 nm
least crossed leakage: 2.615e-03 at 18.1 deg
parallel transmission there: 0.7305
leakage/parallel ratio: 3.579e-03
leakage along phi_R: 9.900e-03
leakage along phi_I: 2.697e-03
least-squares fixed frame, 4.5-6.0 eV: 22.5 deg
rms off-diagonal / rms anisotropy: 0.610
neglected effects at the main energy:
  background splitting 0.1: |delta| 30.1 to 42.7 deg
  Gaussian lines: delta -28.9 deg
  thermal shift -0.05 eV: delta -27.5 deg
  carriers 1e+19 cm^-3, mass 0.3 m_e
  zero-temperature band filling 0.056 eV: delta 34.7 deg
  Drude |change of eps|: 1.84e-03
  phi_R turn, 10% mass anisotropy: 0.011 deg
  lattice |change of eps|: 2.80e-03
  spatial dispersion (n*1.2 nm/wavelength)^2: 8.5e-05
  absorption at 4.0 eV, Lorentz: 7.54e+03 cm^-1
  absorption at 4.0 eV, Gaussian: 8.04e-03 cm^-1
every check passed
```
